# Critical temperature of the Dicke model from coherent states and self-consistency: verification in Python

```python
"""Thermal phase transition of the Dicke model from coherent states.

H = w a^+a + (eps/2) sum sz
    + (g/sqrt N) sum [a s+ + a^+ s- + kappa (a^+ s+ + a s-)] + D (a + a^+)^2
Result under test (D = 0, G = (1+kappa) g, N -> infinity):
    tanh(eps / 2kTc) = w eps / G^2,
and below Tc the photon density u = <a^+a>/N follows from
    2 w E / G^2 = tanh(E/kT),   E^2 = eps^2/4 + G^2 u.
At finite N: Zcl exp(-b D) <= Z <= Zcl exp(b (w + D)), b = 1/kT, where Zcl
is the coherent-state integral with a replaced by a number.
Energies are in Ry; T denotes kT in Ry.
"""
from math import comb
import numpy as np
from scipy import constants
from scipy.linalg import eigh_tridiagonal, eigh
from scipy.optimize import brentq
from scipy.special import logsumexp

w, eps, G = 0.010, 0.008, 0.012
kelvin_per_ry = (constants.value('Rydberg constant times hc in J')
                 / constants.k)


def multiplicity(N, k):
    """Number of spin multiplets with J = N/2 - k."""
    return comb(N, k) - (comb(N, k - 1) if k > 0 else 0)


# ---------- exact spectra ----------
def rotating_spectrum(N, freq, g):
    """Levels and weights for kappa = 0, using conserved excitations."""
    levels, weights = [], []
    for k in range(N // 2 + 1):
        two_j = N - 2 * k
        for K in range(two_j + N + 41):
            s = np.arange(min(two_j, K) + 1)
            diag = freq * (K - s) + eps * (s - two_j / 2)
            if len(s) == 1:
                e = diag
            else:
                r = s[:-1]
                off = g * np.sqrt((K - r) * (r + 1.0) * (two_j - r) / N)
                e = eigh_tridiagonal(diag, off, eigvals_only=True)
            levels.append(e)
            weights.append(np.full(len(e), float(multiplicity(N, k))))
    return np.concatenate(levels), np.concatenate(weights)


def log_z(spectrum, T):
    return logsumexp(-spectrum[0] / T, b=spectrum[1])


def field_operators(nmax):
    a = np.diag(np.sqrt(np.arange(1.0, nmax + 1)), 1)
    return a, a.T, np.diag(np.arange(nmax + 1.0))


def sector_thermal(N, g, kappa, D, T, nmax=45):
    """Exact ln Z and <a^+a> for any kappa and D, by total-spin sectors."""
    a, ad, num = field_operators(nmax)
    field = w * num + D * (a + ad) @ (a + ad)
    logs, photons = [], []
    for k in range(N // 2 + 1):
        two_j = N - 2 * k
        s = np.arange(two_j + 1)
        jp = np.diag(np.sqrt((s[:-1] + 1.0) * (two_j - s[:-1])), -1)
        up = np.kron(a + kappa * ad, jp)
        h = (np.kron(field, np.eye(two_j + 1))
             + np.kron(np.eye(nmax + 1), np.diag(eps * (s - two_j / 2)))
             + g / np.sqrt(N) * (up + up.T))
        e, v = eigh(h)
        logs.append(np.log(multiplicity(N, k)) - e / T)
        photons.append(np.repeat(np.diag(num), two_j + 1) @ v**2)
    logs, photons = np.concatenate(logs), np.concatenate(photons)
    lz = logsumexp(logs)
    return lz, np.exp(logs - lz) @ photons


def product_log_z(N, g, kappa, T, nmax=45):
    """Exact ln Z from the explicit product space of N separate spins."""
    a, ad, num = field_operators(nmax)
    raise_one = np.array([[0.0, 1.0], [0.0, 0.0]])
    sz_one = np.diag([1.0, -1.0])
    splus = np.zeros((2**N, 2**N))
    sz = np.zeros_like(splus)
    for j in range(N):
        left, right = np.eye(2**j), np.eye(2**(N - j - 1))
        splus += np.kron(np.kron(left, raise_one), right)
        sz += np.kron(np.kron(left, sz_one), right)
    up = np.kron(a + kappa * ad, splus)
    h = (np.kron(w * num, np.eye(2**N))
         + np.kron(np.eye(nmax + 1), eps / 2 * sz)
         + g / np.sqrt(N) * (up + up.T))
    return logsumexp(-np.linalg.eigvalsh(h) / T)


# ---------- coherent-state integral ----------
axis = np.linspace(-4, 4, 601)
step = axis[1] - axis[0]
X, Y = np.meshgrid(axis, axis, indexing='ij')


def exponent(T, g, kappa, D=0.0):
    """Exponent per atom on the plane alpha/sqrt(N) = X + iY."""
    E = np.sqrt(eps**2 / 4 + g**2 * ((1 + kappa)**2 * X**2
                                     + (1 - kappa)**2 * Y**2))
    return (-(w * (X**2 + Y**2) + 4 * D * X**2) / T
            + np.logaddexp(E / T, -E / T))


def log_zcl(N, T, g, kappa, D=0.0):
    return (np.log(N / np.pi) + 2 * np.log(step)
            + logsumexp(N * exponent(T, g, kappa, D)))


# ---------- derived formulas ----------
Tc = eps / (2 * np.arctanh(w * eps / G**2))


def gap_solution(T):
    """E and u from the hyperbolic tangent gap equation."""
    if T >= Tc:
        return eps / 2, 0.0
    E = brentq(lambda e: np.tanh(e / T) - 2 * w * e / G**2,
               eps / 2, G**2 / w, xtol=1e-15)
    return E, (E**2 - eps**2 / 4) / G**2


def limit_free_energy(T):
    E, u = gap_solution(T)
    return w * u - T * np.logaddexp(E / T, -E / T)


print(f"omega = {w:.3f} Ry, epsilon = {eps:.3f} Ry, G = {G:.3f} Ry")
print(f"threshold coupling sqrt(omega eps) = {np.sqrt(w*eps):.6f} Ry")
print(f"omega eps / G^2 = {w*eps/G**2:.6f}")
print(f"artanh of that ratio = {np.arctanh(w*eps/G**2):.6f}")
print(f"kTc = {Tc:.6f} Ry; Tc = {Tc*kelvin_per_ry:.1f} K")
u_zero = G**2 / (4 * w**2) - eps**2 / (4 * G**2)
assert abs(gap_solution(1e-4)[1] - u_zero) < 1e-9
print(f"photon density at T = 0: u = {u_zero:.6f}")
for T in (0.002, 0.003, 0.004, 0.005, 0.006, 0.0063):
    E, u = gap_solution(T)
    print(f"kT = {T:.4f} Ry: E = {E:.6f} Ry, u = {u:.6f}")

# Position and direction of the maximum, for three mixtures at equal G.
T_low, T_high = 0.003, 0.012
E_low, u_low = gap_solution(T_low)
for kappa in (0.0, 0.5, 1.0):
    phi = exponent(T_low, G / (1 + kappa), kappa)
    i, j = np.unravel_index(np.argmax(phi), phi.shape)
    radius = np.hypot(X[i, j], Y[i, j])
    assert abs(radius - np.sqrt(u_low)) < 1.5 * step
    if kappa > 0:
        assert abs(Y[i, j]) < 1.5 * step
    assert abs(-T_low * phi.max() - limit_free_energy(T_low)) < 1e-5
# Just below the threshold coupling there is no field even when very cold.
for coupling, ordered in ((0.95, False), (1.05, True)):
    phi = exponent(2e-4, coupling * np.sqrt(w * eps), 0.0)
    i, j = np.unravel_index(np.argmax(phi), phi.shape)
    assert (np.hypot(X[i, j], Y[i, j]) > 2 * step) == ordered

# Sector sums against the explicit product space of three spins.
direct = product_log_z(3, G, 0.0, 0.006)
assert abs(direct - log_z(rotating_spectrum(3, w, G), 0.006)) < 1e-9
direct = product_log_z(3, G / 2, 1.0, 0.006)
assert abs(direct - sector_thermal(3, G / 2, 1.0, 0.0, 0.006)[0]) < 1e-9

# Exact rotating-wave results for growing N.
sizes = (16, 32, 64)
dw = 1e-3 * w
spectra = {N: [rotating_spectrum(N, f, G) for f in (w - dw, w, w + dw)]
           for N in sizes}


def photon_number(N, T):
    """<a^+a> = -kT d ln Z / d omega from exact spectra."""
    minus, _, plus = spectra[N]
    return T * (log_z(minus, T) - log_z(plus, T)) / (2 * dw)


print(f"ordered phase at kT = {T_low:.3f} Ry, rotating-wave model:")
print(f"limit: f = {limit_free_energy(T_low):.7f} Ry, u = {u_low:.5f}")
for N in sizes:
    for T in (T_low, Tc, T_high):
        excess = log_z(spectra[N][1], T) - log_zcl(N, T, G, 0.0)
        assert 0 < excess < w / T
        if T == T_low:
            f_N = -T * log_z(spectra[N][1], T) / N
            print(f"N = {N}: exact f = {f_N:.7f} Ry, "
                  f"u = {photon_number(N, T)/N:.5f}, "
                  f"ln(Z/Zcl) = {excess:.4f}")
print(f"upper bound on ln(Z/Zcl) there = {w/T_low:.4f}")
errors = [abs(-T_low * log_z(spectra[N][1], T_low) / N
              - limit_free_energy(T_low)) for N in sizes]
assert errors[2] < errors[1] < errors[0] and errors[2] < w / 64
assert abs(photon_number(64, T_low) / 64 - u_low) < 0.03

high = [photon_number(N, T_high) / N for N in sizes]
assert high[2] / high[1] < 0.6
print(f"normal phase at kT = {T_high:.3f} Ry, exact u for N = 16, 32, 64: "
      + ", ".join(f"{v:.5f}" for v in high))


# Critical temperature from exact spectra alone.
def crossing(N1, N2):
    return brentq(lambda T: photon_number(N1, T) / np.sqrt(N1)
                  - photon_number(N2, T) / np.sqrt(N2), 0.4 * Tc, 2.5 * Tc)


cross_small, cross_large = crossing(16, 32), crossing(32, 64)
extrapolated = 2 * cross_large - cross_small
print(f"crossing of <n>/sqrt(N), N = 16 and 32: kT = {cross_small:.6f} Ry")
print(f"crossing of <n>/sqrt(N), N = 32 and 64: kT = {cross_large:.6f} Ry")
print(f"extrapolated crossing (error ~ 1/N): kT = {extrapolated:.6f} Ry")
# Relative shift of a crossing: about 1/(3N), with N the smaller size.
assert abs(cross_large / Tc - 1) < 0.08
assert abs(extrapolated / Tc - 1) < 0.03

# Oscillator strengths of one electron in a double well, H = p^2 + V (m = 1/2).
b, bd, _ = field_operators(99)
x = (b + bd) / np.sqrt(2)
p_real = (bd - b) / np.sqrt(2)          # p = i * p_real
x2 = x @ x
levels, vec = eigh(-p_real @ p_real + 0.5 * x2 @ x2 - 1.5 * x2)
p_to_ground = vec.T @ p_real @ vec[:, 0]
strengths = 4 * p_to_ground[1:]**2 / (levels[1:] - levels[0])
assert abs(strengths.sum() - 1) < 1e-4 and 0 < strengths[0] < 1
print(f"double well: f(0->1) = {strengths[0]:.5f}, "
      f"sum of f = {strengths.sum():.6f}")

# Full Dicke model at the same G, without and with the quadratic field term.
g_full = G / 2
D_min = g_full**2 / eps
print(f"full Dicke model: g = {g_full:.3f} Ry, lower bound on D = {D_min:.4f} Ry")
print(f"4 g^2 = {4*g_full**2:.3e} Ry^2, "
      f"(omega + 4D) eps = {(w+4*D_min)*eps:.3e} Ry^2")
density = {}
for D in (0.0, D_min):
    for N in (8, 16):
        lz, n = sector_thermal(N, g_full, 1.0, D, T_low)
        excess = lz - log_zcl(N, T_low, g_full, 1.0, D)
        assert -D / T_low < excess < (w + D) / T_low
        density[D, N] = n / N
        print(f"D = {D:.4f} Ry, N = {N}: exact f = {-T_low*lz/N:.7f} Ry, "
              f"u = {n/N:.5f}")
# A macroscopic field keeps its density; a normal phase loses it as 1/N.
assert density[0.0, 16] / density[0.0, 8] > 0.75
assert density[D_min, 16] / density[D_min, 8] < 0.65
phi = exponent(T_low, g_full, 1.0, D_min)
i, j = np.unravel_index(np.argmax(phi), phi.shape)
assert np.hypot(X[i, j], Y[i, j]) < step

print("ALL CHECKS PASSED")
```

Running it gives:

```
omega = 0.010 Ry, epsilon = 0.008 Ry, G = 0.012 Ry
threshold coupling sqrt(omega eps) = 0.008944 Ry
omega eps / G^2 = 0.555556
artanh of that ratio = 0.626381
kTc = 0.006386 Ry; Tc = 1008.3 K
photon density at T = 0: u = 0.248889
kT = 0.0020 Ry: E = 0.007189 Ry, u = 0.247804
kT = 0.0030 Ry: E = 0.007072 Ry, u = 0.236211
kT = 0.0040 Ry: E = 0.006716 Ry, u = 0.202075
kT = 0.0050 Ry: E = 0.006004 Ry, u = 0.139233
kT = 0.0060 Ry: E = 0.004742 Ry, u = 0.045026
kT = 0.0063 Ry: E = 0.004184 Ry, u = 0.010444
ordered phase at kT = 0.003 Ry, rotating-wave model:
limit: f = -0.0047367 Ry, u = 0.23621
N = 16: exact f = -0.0051927 Ry, u = 0.25657, ln(Z/Zcl) = 0.8696
N = 32: exact f = -0.0049969 Ry, u = 0.24603, ln(Z/Zcl) = 0.8625
N = 64: exact f = -0.0048829 Ry, u = 0.24112, ln(Z/Zcl) = 0.8599
upper bound on ln(Z/Zcl) there = 3.3333
normal phase at kT = 0.012 Ry, exact u for N = 16, 32, 64: 0.13287, 0.07013, 0.03626
crossing of <n>/sqrt(N), N = 16 and 32: kT = 0.006252 Ry
crossing of <n>/sqrt(N), N = 32 and 64: kT = 0.006321 Ry
extrapolated crossing (error ~ 1/N): kT = 0.006390 Ry
double well: f(0->1) = 0.91327, sum of f = 1.000000
full Dicke model: g = 0.006 Ry, lower bound on D = 0.0045 Ry
4 g^2 = 1.440e-04 Ry^2, (omega + 4D) eps = 2.240e-04 Ry^2
D = 0.0000 Ry, N = 8: exact f = -0.0051412 Ry, u = 0.21193
D = 0.0000 Ry, N = 16: exact f = -0.0049359 Ry, u = 0.21830
D = 0.0045 Ry, N = 8: exact f = -0.0039399 Ry, u = 0.01517
D = 0.0045 Ry, N = 16: exact f = -0.0040734 Ry, u = 0.00790
ALL CHECKS PASSED
```
